The Error of Freezing the Brooks–Herring Logarithm at 3kT

**Question**

Electrons of density n occupy one isotropic parabolic band of mass m and obey Maxwell–Boltzmann statistics at temperature T. They scatter elastically and independently from singly charged donors of density N. With ε the absolute permittivity, the potential energy of an electron near a donor is

U(r) = −e² exp(−r/L)/(4πεr), L² = εkT/(e²n).

Here k in kT is Boltzmann's constant; elsewhere k is a wave number. Define

x = E/kT, β = 8mkTL²/ħ², G(b) = ln(1+b) − b/(1+b).

Large β means weak screening and small β strong screening.

**(a) Derive the momentum relaxation time τ(E) in the Born approximation.**

*Answer.* The Fourier transform of U is −e²/[ε(q²+L⁻²)]. In a volume V there are NV donors, each with matrix element U_q/V. An elastic deflection by θ removes the fraction 1 − cos θ of the forward momentum, so

1/τ = NV(2π/ħ) Σ_k′ |U_q/V|² (1−cos θ) δ(E′−E).

Replace the sum by V/(2π)³ times an integral, and use ∫k′²δ(E′−E)dk′ = mk/ħ². With w = 1 − cos θ and q² = 2k²w,

1/τ = [Nmk/(2πħ³)] ∫₀² w U_q² dw.

Set y = 2k²L²w. Then U_q² = e⁴L⁴/[ε²(1+y)²] and w dw = y dy/(4k⁴L⁴). The upper limit is b = 4k²L² = 8mEL²/ħ² = βx. Since y/(1+y)² = 1/(1+y) − 1/(1+y)²,

∫₀^b y dy/(1+y)² = ln(1+b) − [1 − 1/(1+b)] = G(b).

Hence 1/τ = Nme⁴G/(8πε²ħ³k³). Inserting ħ³k³ = (2mE)^(3/2) and m/(2m)^(3/2) = 1/[2√(2m)] gives

τ = τ₀ x^(3/2)/G(βx), τ₀ = 16π√(2m) ε²(kT)^(3/2)/(Ne⁴).

**(b) Express the low-field mobility through an average of 1/G. Justify the freezing energy 3kT and write the frozen mobility.**

*Answer.* In a field F along z the force is −eF. The linearized Boltzmann equation gives

δf = eFτv_z ∂f₀/∂E = −eFτv_z f₀/kT.

The mobility is therefore (e/kT) times the equilibrium mean of τv_z². By isotropy v_z² averages to v²/3 = 2E/(3m), and the density of states is proportional to √E:

μ = (2e/3m) ∫τx^(3/2)exp(−x)dx / ∫x^(1/2)exp(−x)dx.

Integration by parts gives ∫x^(3/2)exp(−x)dx = (3/2)∫x^(1/2)exp(−x)dx. Thus μ = e⟨τ⟩/m with

⟨τ⟩ = ∫τx^(3/2)exp(−x)dx / ∫x^(3/2)exp(−x)dx.

The denominator is Γ(5/2) = 3√π/4. Inserting τ leaves x³exp(−x)/G(βx) in the numerator. Define

M(β) = (1/6)∫₀^∞ x³exp(−x)/G(βx) dx.

Then ⟨τ⟩ = τ₀·6M·4/(3√π), so

μ = (e/m) τ₀ (8/√π) M(β).

The weight x³exp(−x)/6 is normalized. Its logarithm has derivative 3/x − 1, so it peaks at x = 3. If G hardly changes across this peak, M ≈ 1/G(3β), and

μ_f = 128√(2π) ε²(kT)^(3/2) / [e³√m N G(3β)].

**(c) Let δ = μ_f/μ − 1, the error relative to the averaged mobility. Find δ for strong screening to first order in β, and for weak screening to second order in the inverse logarithm.**

*Answer.* The prefactors cancel, leaving

1 + δ = 1/[G(3β)M(β)].

Strong screening: subtracting b − b² + b³ from b − b²/2 + b³/3 gives G = b²/2 − 2b³/3 + …, so 1/G = (2/b²)(1 + 4b/3 + …). Using ∫x exp(−x)dx = 1 and ∫x²exp(−x)dx = 2,

M = [1/(3β²)](1 + 8β/3 + …),

1/G(3β) = [2/(9β²)](1 + 4β + …).

The ratio of the second expression to the first is (2/3)(1 + 4β/3 + …), hence

δ = −1/3 + 8β/9 + O(β²).

Here G is quadratic in energy, not slowly varying, and freezing underestimates the mobility by a third.

Weak screening: for large b, G(b) = ln b − 1 + O(1/b). Let Λ = ln(3β) − 1 and s = ln(x/3), so that G(βx) ≈ Λ + s. The region x ≲ 1/β, where this fails, contributes only of order β⁻⁴ to M. Expanding,

G(3β)M = 1 − ⟨s⟩/Λ + ⟨s²⟩/Λ² + O(Λ⁻³).

The averages follow from ⟨x^t⟩ = Γ(4+t)/Γ(4). The first two derivatives of its logarithm at t = 0 are the mean and variance of ln x. With ψ the digamma function,

a = ⟨s⟩ = ψ(4) − ln 3 = 0.1575,

v = ⟨s²⟩ − a² = ψ′(4) = 0.2838.

Inverting 1 − a/Λ + (v+a²)/Λ² gives 1 + a/Λ − (v+a²)/Λ² + a²/Λ², so

δ = a/Λ − v/Λ² + O(Λ⁻³).

Freezing now overestimates the mobility, because the mean of ln x lies above ln 3. The error vanishes only logarithmically.

**(d) Let x_e be the energy, in units of kT, at which freezing would reproduce the average: G(βx_e) = 1/M(β). Use the curvature of 1/G in ln b and in b⁻² to bound x_e for every β, and hence bound δ.**

*Answer.* Let z = ln b, H = 1/G and p = d ln G/dz. Since dG/db = b/(1+b)², p = b²/[(1+b)²G]. Primes on H and p denote d/dz. Then H′ = −pH, and differentiating ln p gives p′ = p[2/(1+b) − p]. Therefore

H″ = (p² − p′)H = 2pH[p − 1/(1+b)].

This is non-negative if G ≤ b²/(1+b). Adding b/(1+b) to both sides turns the condition into ln(1+b) ≤ b, which is true. So 1/G is convex in ln b, and Jensen's inequality gives M ≥ 1/G(β exp⟨ln x⟩). As G increases with energy, x_e ≤ exp ψ(4) = 3.512.

For the other bound let u = b⁻² = exp(−2z), so d/du = −½exp(2z) d/dz. Then

d²H/du² = ¼exp(4z)(H″ + 2H′),

H″ + 2H′ = 2pH[p − (2+b)/(1+b)].

This is non-positive if b² ≤ (1+b)(2+b)G. Inserting G, the condition becomes

(1+b)(2+b)ln(1+b) ≥ b² + b(2+b) = 2b(1+b),

or ln(1+b) ≥ 2b/(2+b). The two sides agree at b = 0, and the derivative of their difference is b²/[(1+b)(2+b)²] ≥ 0, so the condition holds. Thus 1/G is concave in b⁻², hence in x⁻² at fixed β. The mean of x⁻² is Γ(2)/Γ(4) = 1/6, and Jensen's inequality gives M ≤ 1/G(√6 β). Altogether

√6 ≤ x_e ≤ exp ψ(4), or 2.449 ≤ x_e ≤ 3.512.

Since 1 + δ = G(βx_e)/G(3β),

G(√6 β)/G(3β) − 1 ≤ δ ≤ G(3.512β)/G(3β) − 1.

The concavity condition also says p ≤ (2+b)/(1+b) ≤ 2, so G grows no faster than b². The left side is then at least (√6/3)² − 1 = −1/3. The sign of δ is that of x_e − 3.

**(e) Evaluate δ numerically from strong to weak screening and interpret its sign change and maximum.**

*Answer.* With x = exp t,

M = (1/6)∫exp(4t − exp t)/G(β exp t) dt.

The integrand decays at both ends and suits the trapezoidal rule; a step of 0.02 from t = −16 to 5 was used. For b < 10⁻³ the series of G avoids subtracting nearly equal numbers. The results are:

β = 0.001: δ = −33.2 %, x_e = 2.450
β = 0.1: δ = −26.0 %, x_e = 2.515
β = 1: δ = −6.0 %, x_e = 2.800
β = 10: δ = +1.77 %, x_e = 3.143
β = 100: δ = +2.01 %, x_e = 3.300
β = 10⁶: δ = +0.98 %, x_e = 3.440

On 261 logarithmically spaced values from β = 10⁻³ to 10¹⁰, δ changes sign once, at β = 3.26. Its largest positive value is 2.10 %, at β ≈ 35. These are numerical findings on that range, not theorems.

The weak-screening formula accounts roughly for the maximum. Setting the derivative of a/Λ − v/Λ² to zero gives Λ = 2v/a = 3.60, hence β = exp(4.60)/3 ≈ 33 and δ = a²/(4v) = 2.2 %. The maximum is flat and Λ is not large, so the close match in position is partly accidental: the next term, −0.035/Λ³, alone moves it to β ≈ 40 while the height stays near 2.1 %. The shift of the mean logarithm raises δ, while the spread of the logarithm lowers it. The same formula would put the sign change at Λ = v/a = 1.80, or β ≈ 5.5, instead of 3.26: there Λ is no longer large, and ln b − 1 is no longer close to G(b).

**(f) Apply the result to n-type GaN at 300 K, with rough typical parameters m = 0.20 m₀ and ε = 9ε₀, and n = N = 10¹⁷ cm⁻³.**

*Answer.* With kT/e = 0.02585 V,

L² = (7.97×10⁻¹¹ × 0.02585)/(1.602×10⁻¹⁹ × 10²³) m² = 1.286×10⁻¹⁶ m²,

so L = 11.3 nm. Then β = 8mkTL²/ħ² = 69.8 and G(3β) = 4.354. Quadrature gives M = 0.2251, to be compared with 1/G(3β) = 0.2297. With τ₀ = 0.7795 ps,

⟨τ⟩ = 0.7795 × 4.514 × 0.2251 ps = 0.792 ps.

The averaged mobility e⟨τ⟩/m is 6960 cm²/Vs and the frozen one 7110 cm²/Vs, both rounded; the unrounded values give δ = +2.1 %. The exact freezing energy is 3.28kT.

With m and ε fixed at 300 K, δ is 1.4 % at 10¹⁵ cm⁻³, 1.7 % at 10¹⁶ cm⁻³ and 1.4 % at 10¹⁸ cm⁻³. At 450 K and 10¹⁷ cm⁻³ it is 1.9 %.

**(g) Can a nondegenerate gas that provides its own screening reach the limit β → 0 within the Born approximation? For the GaN example, compare δ with the effects left out.**

*Answer.* Let a_B = 4πεħ²/(me²) and N_c = 2[mkT/(2πħ²)]^(3/2). From the definitions of β and L,

β(L/a_B)² = [8m(kT)³ε²/(ħ²e⁴n²)] × [m²e⁴/(16π²ε²ħ⁴)] = (mkT)³/(2π²ħ⁶n²).

Since N_c² = (mkT)³/(2π³ħ⁶),

L/a_B = √(π/β) N_c/n.

For slow electrons, kL ≪ 1, the first Born correction to the wave at the donor has relative size

[m/(2πħ²)]∫|U|/r d³r = me²L/(2πεħ²) = 2L/a_B.

It must be small. But β < 1 with n < N_c forces 2L/a_B > 2√π ≈ 3.5. The −33 % limit is thus a property of the formula outside its physical range. In the GaN example β reaches 3.26 at n = 2.1×10¹⁸ cm⁻³, close to N_c = 2.2×10¹⁸ cm⁻³. At 300 K the clearly nondegenerate densities therefore lie where δ is positive and about 2 % or less.

At 10¹⁷ cm⁻³ the important electrons are not slow: 4k²L² = 3β = 209 at 3kT, so kL ≈ 7. The slow-electron estimate then no longer applies, and the Born error is found here from the phase shifts η_l of the radial Schrödinger equation, through the partial-wave momentum cross-section

σ = (4π/k²) Σ (l+1) sin²(η_l − η_{l+1}).

Its ratio to the Born value is 0.91, 0.96 and 0.99 at 1.5, 3 and 6kT. Near the peak of the average the Born error is about 4 %, larger than δ. It depends on density: at 10¹⁸ cm⁻³ the ratio exceeds 1 and the averaged mobility falls by about 12 %. There n^(1/3)a_B ≈ 0.24, near the Mott value, so the picture of isolated donors is itself at its limit.

Other changes, each made alone and relative to the averaged mobility, are:

- Fermi–Dirac statistics in both average and screening: +0.6 %, and +1.6 % at 10¹⁸ cm⁻³.
- Incomplete ionization for a rough donor depth of 25 meV: 84 % of the donors are ionized, giving +15 % if neutral donors do not scatter and only free electrons screen. This is not the net change: neutral donors do scatter, and the static potential of a hydrogen-like donor alone, without exchange or polarization, cuts the gain to about +7 %.
- A 10 % heavier mass, as a measure of sensitivity to anisotropy: −7 %.

The largest of the omissions estimated here is polar optical phonons. Take a rough phonon energy ħω = 91 meV and high-frequency permittivity ε_∞ = 5.3ε₀. The Fröhlich coupling is |M_q|² = e²ħω(1/ε_∞ − 1/ε)/(2Vq²). The golden rule for absorption, with final wave number k′, needs the angular integral

∫₋₁¹ dc/(k²+k′²−2kk′c) = [1/(kk′)] ln[(k′+k)/(k′−k)].

With n_ph = 1/[exp(ħω/kT) − 1], the out-scattering rate is

1/τ_ph = [n_ph e²ωm/(4πħ²k)] (1/ε_∞ − 1/ε) ln[(k′+k)/(k′−k)].

At E = 1.5kT, τ_ph = 0.30 ps, so eτ_ph/m ≈ 2600 cm²/Vs. This is a size estimate, because an out-scattering time is not a momentum relaxation time. Adding inverse mobilities gives about 1900 cm²/Vs, which tends to be too high because the two mechanisms depend differently on energy.

The same rule would reduce δ from 2.1 % to 0.55 %, but it cannot be trusted for so small a difference. Phonons limit the fast electrons most, so slower ones gain weight in the joint average. For these the frozen logarithm is too large: G(1.5β) = 3.67, against G(3β) = 4.35. Freezing at 3kT can then underestimate the total mobility, and by more than 2 %. The energy 3kT comes from the weight x³exp(−x), which was derived for donors as the only scatterers; when phonons scatter as well, keep G(βx) inside the joint average.

Good bulk GaN at room temperature has an electron mobility of very roughly 1000 cm²/Vs. The 7000 cm²/Vs of the impurity model is far above this because donors are its only scatterers; the phonon estimate removes most of the gap in mobility, though a little under half of it in inverse mobility, the quantity that was added. Acoustic phonons, compensating acceptors, dislocations, electron–electron scattering and scattering by several donors at once are omitted and not sized here. With donors as the only scatterers, replacing the frozen logarithm by the full average is in this example a smaller correction than the Born error or the ionization change estimated above, whose net size depends on neutral-donor scattering, and far smaller than the effect of adding phonons.

Computed values

```
UNIVERSAL CURVE (dimensionless)
a = 0.15751, v = 0.28382
bounds on x_e: 2.4495 to 3.5118
beta     0.001: delta  -33.245 %, x_e 2.4502
beta       0.1: delta  -25.976 %, x_e 2.5152
beta         1: delta   -5.983 %, x_e 2.8003
beta         3: delta   -0.244 %, x_e 2.9874
beta        10: delta    1.767 %, x_e 3.1427
beta        30: delta    2.095 %, x_e 3.2348
beta       100: delta    2.008 %, x_e 3.2996
beta     1e+03: delta    1.652 %, x_e 3.3683
beta     1e+06: delta    0.984 %, x_e 3.4400
weak-screening formula, beta 100: 2.066 %
weak-screening formula, beta 1e+03: 1.670 %
weak-screening formula, beta 1e+06: 0.985 %
sign change at beta = 3.2576
largest positive delta = 2.098 % at beta = 34.74
GaN EXAMPLE (rough parameters)
mass 0.20 m0, relative permittivity 9.0
T = 300 K, kT = 25.852 meV, n = N = 1.0e+17 cm^-3
screening length = 11.339 nm
beta = 69.797, G(3 beta) = 4.3537
M(beta) = 0.22507
tau0 = 0.7795 ps
tau at 3 kT = 0.9303 ps
averaged mobility = 6963.3 cm2/Vs
golden-rule average = 6963.3 cm2/Vs
frozen mobility = 7106.2 cm2/Vs
delta = 2.053 %, x_e = 3.2832
300 K, 1e+15 cm^-3: beta 6979.69, mobility 340937 cm2/Vs, delta 1.397 %
300 K, 1e+16 cm^-3: beta 697.97, mobility 45759 cm2/Vs, delta 1.706 %
300 K, 1e+18 cm^-3: beta 6.98, mobility 1429 cm2/Vs, delta 1.442 %
450 K, 1e+17 cm^-3: beta 157.04, mobility 10807 cm2/Vs, delta 1.941 %
NEGLECTED EFFECTS
Nc = 2.244e+18 cm^-3, n/Nc = 0.0446
density at sign change = 2.143e+18 cm^-3
a_B = 2.381 nm, Rydberg = 33.59 meV
2L/a_B = 9.524, 1/(k a_B) at 3 kT = 0.658
phase-shift/Born cross-section at 1.5 kT = 0.9135
phase-shift/Born cross-section at 3.0 kT = 0.9622
phase-shift/Born cross-section at 6.0 kT = 0.9869
Fermi statistics at 1e+17 cm^-3: +0.56 %
Fermi statistics at 1e+18 cm^-3: +1.55 %
donor depth = 25 meV, ionized fraction = 0.8361
mobility change by incomplete ionization = +14.9 %
mobility change for 10 % heavier mass = -6.67 %
phonon 91 meV, eps_inf/eps0 5.3, alpha 0.424
phonon absorption time at 1.5 kT = 0.2974 ps
phonon mobility estimate = 2615 cm2/Vs
combined mobility estimate = 1901 cm2/Vs
delta left in combined mobility = 0.552 %
```
